# Crank-Nicolson stability does not prevent oscillations after a composition step: test program

```python
"""
Result under test: Crank-Nicolson (CN) never amplifies a diffusion mode, yet
it multiplies short waves by nearly -1 when r = D*dt/h^2 is large, so that a
composition step rings. Backward Euler (BE) keeps every factor positive.

D: diffusion coefficient, dt: time step, h: cell width
theta: phase advance of a wave per cell, z = 4 r sin^2(theta/2)
CN factor (1-z/2)/(1+z/2), BE factor 1/(1+z), exact grid factor exp(-z)
jump: composition difference across the contact / its initial value
Example: two MnO pieces with different cation-vacancy fractions, joined.
Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.special import erf, erfc


def exchange_matrix(face_weights):
    """Minus the second difference for cells with sealed ends."""
    size = len(face_weights) + 1
    matrix = np.zeros((size, size))
    left = np.arange(size - 1)
    matrix[left, left] += face_weights
    matrix[left + 1, left + 1] += face_weights
    matrix[left, left + 1] -= face_weights
    matrix[left + 1, left] -= face_weights
    return matrix


def propagator(matrix, r, implicit_weight):
    """One time step; weight 1/2 is CN and weight 1 is BE."""
    unit = np.eye(len(matrix))
    return np.linalg.solve(unit + implicit_weight * r * matrix,
                           unit - (1 - implicit_weight) * r * matrix)


def history(step_matrix, start, steps):
    profiles = [start]
    for _ in range(steps):
        profiles.append(step_matrix @ profiles[-1])
    return np.array(profiles)


def cn_factor(theta, r):
    z = 4 * r * np.sin(theta / 2)**2
    return (1 - z / 2) / (1 + z / 2)


def be_factor(theta, r):
    return 1 / (1 + 4 * r * np.sin(theta / 2)**2)


phases = (np.arange(8000) + 0.5) * np.pi / 8000


def jumps_from_modes(factor, r, steps):
    """Average of factor**n over all wavevectors, for n = 1..steps."""
    values = factor(phases, r)
    return np.array([np.mean(values**n) for n in range(1, steps + 1)])


def last_reversal(r, steps):
    jumps = jumps_from_modes(cn_factor, r, steps)
    return int(np.max(np.nonzero(jumps < 0)[0]) + 1)


# ---- example parameters ----
temperature = 1273.0          # K
diffusivity = 3e-7            # cm^2/s, rough
cell = 1.0                    # micrometre
dt = 1.0                      # s
y_left, y_right = 0.02, 0.01  # cation-vacancy fractions
cells, compare_steps, long_steps = 600, 40, 130
d_um = diffusivity * 1e8      # micrometre^2/s
r = d_um * dt / cell**2
half = cells // 2
dy = y_left - y_right
positions = (np.arange(cells) - half + 0.5) * cell
unit_step = np.where(positions < 0, 1.0, 0.0)
grid = exchange_matrix(np.ones(cells - 1))
cn = propagator(grid, r, 0.5)
be = propagator(grid, r, 1.0)

# ---- mode factors measured by stepping actual waves ----
for number in (1, 50, 300, cells - 1):
    theta = np.pi * number / cells
    wave = np.cos(theta * (np.arange(cells) + 0.5))
    assert np.allclose(cn @ wave, cn_factor(theta, r) * wave, atol=1e-10)
    assert np.allclose(be @ wave, be_factor(theta, r) * wave, atol=1e-10)

ring = 2 * np.eye(40) - np.roll(np.eye(40), 1, 0) - np.roll(np.eye(40), -1, 0)
zigzag = (-1.0)**np.arange(40)
assert np.allclose(propagator(ring, r, 0.5) @ zigzag,
                   (1 - 2 * r) / (1 + 2 * r) * zigzag, atol=1e-11)
assert np.allclose(propagator(ring, r, 1.0) @ zigzag,
                   zigzag / (1 + 4 * r), atol=1e-11)
assert np.max(np.abs(propagator(ring, 0.5, 0.5) @ zigzag)) < 1e-12
for wavelength in (4, 10, 40):
    theta = 2 * np.pi / wavelength
    wave = np.cos(theta * np.arange(40))
    exact = np.exp(-4 * r * np.sin(theta / 2)**2)
    assert np.allclose(expm(-r * ring) @ wave, exact * wave, atol=1e-10)
for trial_r in (0.1, 30.0, 1e4):
    for weight in (0.5, 1.0):
        spectrum = np.linalg.eigvals(propagator(ring, trial_r, weight))
        assert np.max(np.abs(spectrum)) < 1 + 1e-9

# ---- interface jump: stepping against the wavevector average ----
cn_run = history(cn, unit_step, long_steps)
be_run = history(be, unit_step, long_steps)
cn_jump = cn_run[1:, half - 1] - cn_run[1:, half]
be_jump = be_run[1:, half - 1] - be_run[1:, half]
cn_modes = jumps_from_modes(cn_factor, r, long_steps)
assert np.allclose(cn_jump, cn_modes, atol=1e-8)
assert np.allclose(be_jump, jumps_from_modes(be_factor, r, long_steps),
                   atol=1e-8)
assert abs(cn_jump[0] - (2 / np.sqrt(1 + 2 * r) - 1)) < 1e-10
assert abs(be_jump[0] - 1 / np.sqrt(1 + 4 * r)) < 1e-10
assert np.max(np.diff(be_run, axis=1)) < 1e-12
assert be_run.min() > -1e-12 and be_run.max() < 1 + 1e-12
assert cn_run[1].min() > -1e-12 and cn_run[1].max() < 1 + 1e-12

# ---- positivity limit of CN far from the ends, from one filled cell ----
one_cell = np.zeros(cells)
one_cell[half] = 1.0
for trial_r, allowed in ((1.0, True), (1.49, True), (1.51, False)):
    trial = propagator(grid, trial_r, 0.5)
    assert (np.min(trial @ one_cell) > -1e-12) == allowed
    trial_run = history(trial, unit_step, 20)
    assert (np.max(np.diff(trial_run, axis=1)) < 1e-12) == allowed
layer_after = (cn @ one_cell)[half]
assert abs(layer_after - (2 / np.sqrt(1 + 2 * r) - 1)) < 1e-10
half_be = propagator(grid, r / 2, 1.0)
assert np.allclose(cn, 2 * half_be - np.eye(cells), atol=1e-11)

# ---- large-r law for the ringing and its duration ----
def law_error(trial_r, steps):
    n = np.arange(1, steps + 1)
    law = ((-1.0)**n * erfc(np.sqrt(n / trial_r))
           + 1 / np.sqrt(4 * np.pi * trial_r * n))
    return np.max(np.abs(law - jumps_from_modes(cn_factor, trial_r, steps)))


error_law = law_error(r, long_steps)
assert error_law < 0.005
assert law_error(10 * r, long_steps) < error_law / 2.5
last_n = last_reversal(r, 400)
r_fine = d_um * dt / (cell / 2)**2
last_fine = last_reversal(r_fine, 1200)
for observed, trial_r in ((last_n, r), (last_fine, r_fine)):
    # leading large-r estimate; its relative correction is a few percent
    assert abs(observed / (trial_r * np.log(2 * trial_r)) - 1) < 0.08

# ---- material moved through the contact in the first step ----
cn_moved = np.sum(cn_run[1, half:]) * cell
be_moved = np.sum(be_run[1, half:]) * cell
fine_x = np.linspace(0, 100 * cell, 20001)
exact_moved = np.trapezoid(0.5 * erfc(fine_x / np.sqrt(4 * d_um * dt)),
                           fine_x) if hasattr(np, "trapezoid") else np.trapz(
                               0.5 * erfc(fine_x / np.sqrt(4 * d_um * dt)),
                               fine_x)
assert abs(cn_moved - r * cell / np.sqrt(1 + 2 * r)) < 1e-8
assert abs(be_moved - r * cell / np.sqrt(1 + 4 * r)) < 1e-8
assert abs(exact_moved - cell * np.sqrt(r / np.pi)) < 1e-5

# ---- errors at the comparison time, and the damped start ----
def exact_profile(time):
    return 0.5 * erfc(positions / np.sqrt(4 * d_um * time))


end_time = compare_steps * dt
target = exact_profile(end_time)
damped_start = history(half_be, unit_step, 4)[-1]
damped = history(cn, damped_start, compare_steps - 2)[-1]
error_cn = dy * np.max(np.abs(cn_run[compare_steps] - target))
error_be = dy * np.max(np.abs(be_run[compare_steps] - target))
error_damped = dy * np.max(np.abs(damped - target))
assert error_damped < error_be < error_cn
smooth_time = 10 * dt
smooth = exact_profile(smooth_time)
remaining = compare_steps - 10
smooth_cn = dy * np.max(np.abs(history(cn, smooth, remaining)[-1] - target))
smooth_be = dy * np.max(np.abs(history(be, smooth, remaining)[-1] - target))
assert smooth_cn < smooth_be / 5

# ---- size of neglected effects ----
def first_jump(weights, trial_r):
    after = propagator(exchange_matrix(weights), trial_r, 0.5) @ unit_step
    return after[half - 1] - after[half]


# the contact face takes the arithmetic mean of the two D values
graded = np.ones(cells - 1)
graded[:half - 1], graded[half:] = 4 / 3, 2 / 3
resistive = np.ones(cells - 1)
resistive[half - 1] = 0.5
activation, warmer = 1.0, 10.0  # eV (rough), K
k_ev = const.k / const.e
heat_ratio = np.exp(activation / k_ev
                    * (1 / temperature - 1 / (temperature + warmer)))
jump_graded = first_jump(graded, r)
jump_resistive = first_jump(resistive, r)
jump_warm = first_jump(np.ones(cells - 1), r * heat_ratio)
assert max(jump_graded, jump_resistive, jump_warm) < 0
lattice, permittivity = 0.44, 18.0  # nm and relative value, both rough
vacancy_density = y_right * 4 / (lattice * 1e-9)**3
# doubly charged vacancies, each balanced by two singly charged holes
debye = np.sqrt(permittivity * const.epsilon_0 * const.k * temperature
                / (const.e**2 * 6 * vacancy_density)) * 1e9
assert debye < 0.01 * cell * 1e3
end_tail = erfc(half * cell / np.sqrt(4 * d_um * end_time))
assert end_tail < 1e-6

# ---- printed numbers ----
print(f"temperature: {temperature:.0f} K")
print(f"rough chemical diffusion coefficient: {diffusivity:.1e} cm^2/s")
print(f"cell width: {cell:.1f} um; time step: {dt:.1f} s; cells: {cells}")
print(f"vacancy fractions left, right: {y_left:.3f}, {y_right:.3f}")
print(f"r = D dt/h^2: {r:.2f} (dimensionless)")
print("factor per step: wavelength in cells, exact on grid, CN, BE")
for wavelength in (2, 4, 10, 40):
    theta = 2 * np.pi / wavelength
    exact = np.exp(-4 * r * np.sin(theta / 2)**2)
    print(f"  {wavelength:2d}  {exact:.3e}  {cn_factor(theta, r):+.5f}"
          f"  {be_factor(theta, r):+.5f}")
print("vacancy fraction in cells left and right of contact after step 1")
for name, profile in (("exact", exact_profile(dt)), ("CN", cn_run[1]),
                      ("BE", be_run[1])):
    print(f"  {name}: {y_right + dy * profile[half - 1]:.6f}, "
          f"{y_right + dy * profile[half]:.6f}")
print(f"relative jump after step 1, exact: {erf(cell / 2 / np.sqrt(4*r*cell**2)):.5f}")
print("relative jump after step n: n, CN, BE")
for n in (1, 2, 3, 10, 39, 40):
    print(f"  {n:2d}  {cn_jump[n - 1]:+.5f}  {be_jump[n - 1]:+.5f}")
print(f"CN range of vacancy fraction in {long_steps} steps: "
      f"{y_right + dy * cn_run.min():.6f} to {y_right + dy * cn_run.max():.6f}")
print(f"one-cell layer of height 1 after one CN step: {layer_after:+.5f}")
print(f"largest dt with r <= 3/2: {1.5 * cell**2 / d_um:.3f} s")
print(f"ringing time D dt^2/h^2: {r * dt:.1f} s")
print(f"largest error of large-r jump law: {error_law:.4f}")
print(f"last step with reversed gradient: {last_n}")
print(f"estimate r ln(2r): {r * np.log(2 * r):.1f} steps")
print(f"half cell width: r = {r_fine:.1f}, last reversed step {last_fine}")
print("vacancy content moved in step 1 (fraction times um)")
print(f"  exact {dy * exact_moved:.5f}, CN {dy * cn_moved:.5f}, "
      f"BE {dy * be_moved:.5f}")
print(f"largest vacancy-fraction error at {end_time:.0f} s")
print(f"  CN {error_cn:.2e}, BE {error_be:.2e}, damped start {error_damped:.2e}")
print(f"same, started from exact smooth profile at {smooth_time:.0f} s")
print(f"  CN {smooth_cn:.2e}, BE {smooth_be:.2e}")
print("CN relative jump after step 1 with neglected effects")
print(f"  D from 4e-7 (left) to 2e-7 cm^2/s (right): {jump_graded:+.5f}")
print(f"  contact resistance of one cell: {jump_resistive:+.5f}")
print(f"  {warmer:.0f} K hotter, {activation:.1f} eV: {jump_warm:+.5f}, "
      f"D ratio {heat_ratio:.4f}")
print(f"rough inputs: lattice {lattice:.2f} nm, permittivity {permittivity:.0f}")
print(f"formal Debye length: {debye:.3f} nm")
print(f"erfc tail at sealed ends at {end_time:.0f} s: {end_tail:.1e}")
print("finished without a failed check")
```

Running it gives:

```
temperature: 1273 K
rough chemical diffusion coefficient: 3.0e-07 cm^2/s
cell width: 1.0 um; time step: 1.0 s; cells: 600
vacancy fractions left, right: 0.020, 0.010
r = D dt/h^2: 30.00 (dimensionless)
factor per step: wavelength in cells, exact on grid, CN, BE
   2  7.668e-53  -0.96721  +0.00826
   4  8.757e-27  -0.93548  +0.01639
  10  1.055e-05  -0.70280  +0.08026
  40  4.777e-01  +0.46055  +0.57514
vacancy fraction in cells left and right of contact after step 1
  exact: 0.015257, 0.014743
  CN: 0.011280, 0.018720
  BE: 0.015455, 0.014545
relative jump after step 1, exact: 0.05147
relative jump after step n: n, CN, BE
   1  -0.74393  +0.09091
   2  +0.74812  +0.04583
   3  -0.62418  +0.03428
  10  +0.43025  +0.01694
  39  -0.09858  +0.00833
  40  +0.11058  +0.00822
CN range of vacancy fraction in 130 steps: 0.010000 to 0.020000
one-cell layer of height 1 after one CN step: -0.74393
largest dt with r <= 3/2: 0.050 s
ringing time D dt^2/h^2: 30.0 s
largest error of large-r jump law: 0.0033
last step with reversed gradient: 119
estimate r ln(2r): 122.8 steps
half cell width: r = 120.0, last reversed step 647
vacancy content moved in step 1 (fraction times um)
  exact 0.03090, CN 0.03841, BE 0.02727
largest vacancy-fraction error at 40 s
  CN 5.12e-04, BE 1.74e-05, damped start 4.28e-07
same, started from exact smooth profile at 10 s
  CN 4.58e-08, BE 1.29e-05
CN relative jump after step 1 with neglected effects
  D from 4e-7 (left) to 2e-7 cm^2/s (right): -0.75163
  contact resistance of one cell: -0.54598
  10 K hotter, 1.0 eV: -0.75272, D ratio 1.0736
rough inputs: lattice 0.44 nm, permittivity 18
formal Debye length: 0.197 nm
erfc tail at sealed ends at 40 s: 9.1e-10
finished without a failed check
```
